# Subbands of an N-Layer Chain with Alternating Spin-Orbit Energy: verification in Python

```python
"""
Result under test: N layers with nearest-layer hopping t and a spin-orbit
energy that alternates in sign from layer to layer,
    H = s*lam*diag(+1,-1,+1,...) + t*(nearest-neighbour matrix), s = +1 or -1,
have the levels +-sqrt(lam^2 + 4 t^2 cos^2(k pi/(N+1))), k = 1..floor(N/2),
and, for odd N only, one more level at s*lam that does not depend on t.
lam : half the spin splitting of a single layer      (meV)
t   : hopping between neighbouring layers            (meV)
s   : spin sign; energies are counted from the mean layer edge at K.
The example is a trilayer with rough values typical of 2H WSe2 at K.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def chain(n, onsite, hops):
    """Open chain with alternating site energy and given bond hoppings."""
    bonds = np.array(np.broadcast_to(hops, (n - 1,)), dtype=float)
    signs = (-1.0) ** np.arange(n)
    return np.diag(onsite * signs) + np.diag(bonds, 1) + np.diag(bonds, -1)


def levels(n, onsite, hops):
    return np.linalg.eigvalsh(chain(n, onsite, hops))


def derived_levels(n, onsite, t):
    k = np.arange(1, n // 2 + 1)
    e = np.sqrt(onsite**2 + 4 * t**2 * np.cos(k * np.pi / (n + 1))**2)
    extra = [onsite] if n % 2 else []
    return np.sort(np.concatenate([e, -e, extra]))


lam, t, spacing = 230.0, 60.0, 0.65      # meV, meV, nm
rng = np.random.default_rng(4)

# Full spectrum: diagonalization against the derived levels
for n in range(1, 11):
    for s in (1, -1):
        for hop in (-35.0, 60.0, 400.0):
            assert np.allclose(levels(n, s * lam, hop),
                               derived_levels(n, s * lam, hop), atol=1e-8)

# Number of levels that do not move with t, from numerical slopes
step = 0.5
flat_count = {}
for n in range(2, 10):
    slope = (levels(n, lam, t + step) - levels(n, lam, t - step)) / (2 * step)
    flat_count[n] = int(np.sum(np.abs(slope) < 1e-6))
    assert flat_count[n] == n % 2
    k = np.arange(1, n // 2 + 1)
    c2 = np.cos(k * np.pi / (n + 1))**2
    rate = 4 * t * c2 / np.sqrt(lam**2 + 4 * t**2 * c2)
    expected = np.sort(np.concatenate([rate, -rate, [0.0] * (n % 2)]))
    assert np.allclose(np.sort(slope), expected, atol=1e-4)

# The two spins share all levels, except one level when n is odd
for n in range(2, 10):
    up, down = levels(n, lam, t), levels(n, -lam, t)
    if n % 2:
        assert np.max(np.abs(up - down)) > 1.0
        up = np.delete(up, np.argmin(np.abs(up - lam)))
        down = np.delete(down, np.argmin(np.abs(down + lam)))
    assert np.allclose(up, down, atol=1e-8)

# Unequal hoppings, symbolically: is lam a root of the secular equation?
L = sp.symbols('L')
b = sp.symbols('b1:5')


def secular_at_lam(n):
    m = sp.zeros(n, n)
    for i in range(n):
        m[i, i] = L - L * (-1)**i
        if i < n - 1:
            m[i, i + 1] = m[i + 1, i] = -b[i]
    return sp.expand(m.det(method='berkowitz'))


assert secular_at_lam(3) == 0 and secular_at_lam(5) == 0
assert sp.expand(secular_at_lam(4) - b[0]**2 * b[2]**2) == 0

# Unequal hoppings, numerically: amplitudes of the unpaired state
bonds = rng.uniform(30, 100, 6)
vals, vecs = np.linalg.eigh(chain(7, lam, bonds))
i0 = np.argmin(np.abs(vals - lam))
psi = vecs[:, i0]
assert abs(vals[i0] - lam) < 1e-9 and np.max(np.abs(psi[1::2])) < 1e-9
for j in (0, 2, 4):
    assert abs(psi[j + 2] + bonds[j] / bonds[j + 1] * psi[j]) < 1e-9

# Layer polarization of every level is lam/E
for n in (3, 4, 5):
    vals, vecs = np.linalg.eigh(chain(n, lam, t))
    signs = (-1.0) ** np.arange(n)
    assert np.allclose(signs @ vecs**2, lam / vals, atol=1e-9)

# Thick stack approaches the bulk band edge
bulk_top = np.sqrt(lam**2 + 4 * t**2)
assert abs(levels(400, lam, t)[-1] - bulk_top) < 0.01

# Several orbitals per layer: odd stacks keep the bands of one layer
# if each layer couples equally to the layers above and below it
def random_matrix():
    return rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))


for n in (3, 5):
    ha, hb, coupling = random_matrix(), random_matrix(), random_matrix()
    ha, hb = ha + ha.conj().T, hb + hb.conj().T
    big = np.zeros((2 * n, 2 * n), complex)
    for i in range(n):
        big[2*i:2*i+2, 2*i:2*i+2] = hb if i % 2 else ha
        if i % 2:
            for j in (i - 1, i + 1):
                big[2*i:2*i+2, 2*j:2*j+2] = coupling
                big[2*j:2*j+2, 2*i:2*i+2] = coupling.conj().T
    all_levels = np.linalg.eigvalsh(big)
    for e in np.linalg.eigvalsh(ha):
        assert np.min(np.abs(all_levels - e)) < 1e-9

# Neglected effects in the trilayer; the unpaired level is second lowest
def unpaired(s, extra):
    return np.linalg.eigvalsh(chain(3, s * lam, t) + extra)[1]


def field_matrix(v):
    return np.diag([v, 0.0, -v])


def remote_level(s, w, energy):
    h = np.zeros((4, 4))
    h[:3, :3] = chain(3, s * lam, t)
    h[3, 3] = energy
    h[0, 3] = h[3, 0] = w
    h[2, 3] = h[3, 2] = -w
    return np.linalg.eigvalsh(h)[1]


outer_shift, second_hop = 10.0, 2.0       # meV, assumed trial sizes
remote_w, remote_energy = 60.0, 2000.0    # meV, assumed trial sizes
outer = np.diag([outer_shift, 0.0, outer_shift])
second = np.zeros((3, 3))
second[0, 2] = second[2, 0] = second_hop
v_small = 0.01 * spacing * 100            # MV/cm times nm, in meV
for s in (1, -1):
    assert abs(unpaired(s, outer) - s * lam - outer_shift) < 1e-9
    assert abs(unpaired(s, second) - s * lam + second_hop) < 1e-9
    found = unpaired(s, field_matrix(v_small)) - s * lam
    # next order is smaller by about (v lam/t^2)^2, below 0.2 percent here
    assert abs(found / (-s * v_small**2 * lam / t**2) - 1) < 0.01
    found = remote_level(s, remote_w, remote_energy) - s * lam
    # next order is smaller by about 2 w^2/(energy gap)^2
    assert abs(found / (-2*remote_w**2 / (remote_energy - s*lam)) - 1) < 0.01

# Worked example
print(f"lam = {lam:.0f} meV, t = {t:.0f} meV, spacing = {spacing:.2f} nm")
for s in (1, -1):
    row = ", ".join(f"{e:.2f}" for e in levels(3, s * lam, t))
    print(f"N=3 levels, spin {s:+d}: {row} meV")
vals, vecs = np.linalg.eigh(chain(3, lam, t))
for i, name in ((1, "unpaired"), (2, "top")):
    row = ", ".join(f"{p:.4f}" for p in vecs[:, i]**2)
    print(f"N=3 spin +1 {name} state, layer weights: {row}")
print(f"N=3 top state, layer polarization: {lam / vals[2]:.4f}")
for hop in (20.0, 60.0, 100.0):
    e = levels(3, lam, hop)
    print(f"N=3, t={hop:.0f} meV: unpaired {e[1]:.2f}, top {e[2]:.2f} meV")
for n in range(1, 8):
    e = levels(n, lam, t)
    near = e[np.argmin(np.abs(e - lam))]
    print(f"N={n}: top {e[-1]:.2f}, level nearest lam {near:.2f} meV")
print(f"bulk top: {bulk_top:.2f} meV")
for n in (3, 4, 5, 6):
    print(f"N={n}: number of levels independent of t = {flat_count[n]}")
splitting = unpaired(1, 0) - unpaired(-1, 0)
print(f"N=3 unpaired spin splitting: {splitting:.2f} meV")

print(f"field scale t^2/lam: {t**2 / lam:.2f} meV")
print(f"field at that scale: {t**2 / lam / (100 * spacing):.3f} MV/cm")
# The splitting compares the unpaired levels of the two spins. In a strong
# field these states sit mainly on opposite outer layers, so it is then not
# the spin splitting within one layer.
for field in (0.01, 0.1, 1.0):
    v = field * spacing * 100
    up, down = (unpaired(s, field_matrix(v)) for s in (1, -1))
    print(f"F={field:.2f} MV/cm: step {v:.2f} meV, "
          f"shift(+1) {up - lam:.3f} meV")
    print(f"  second-order shift {-v**2 * lam / t**2:.3f} meV, "
          f"splitting {up - down:.2f} meV")
print(f"outer-layer shift {outer_shift:.0f} meV: unpaired(+1) moves "
      f"{unpaired(1, outer) - lam:.2f} meV")
print(f"second hopping {second_hop:.0f} meV: unpaired(+1) moves "
      f"{unpaired(1, second) - lam:.2f} meV")
print(f"remote orbital: w {remote_w:.0f} meV, energy {remote_energy:.0f} meV")
for s in (1, -1):
    move = remote_level(s, remote_w, remote_energy) - s * lam
    print(f"  unpaired({s:+d}) moves {move:.2f} meV")
kT = const.k * 300 / const.e * 1e3
gap = vals[2] - vals[1]
print(f"top minus unpaired, spin +1: {gap:.2f} meV")
print(f"kT at 300 K: {kT:.2f} meV")
print(f"hole Boltzmann ratio unpaired/top per state: {np.exp(-gap/kT):.3f}")
print("success")
```

Output:

```
lam = 230 meV, t = 60 meV, spacing = 0.65 nm
N=3 levels, spin +1: -245.15, 230.00, 245.15 meV
N=3 levels, spin -1: -245.15, -230.00, 245.15 meV
N=3 spin +1 unpaired state, layer weights: 0.5000, 0.0000, 0.5000
N=3 spin +1 top state, layer weights: 0.4845, 0.0309, 0.4845
N=3 top state, layer polarization: 0.9382
N=3, t=20 meV: unpaired 230.00, top 231.73 meV
N=3, t=60 meV: unpaired 230.00, top 245.15 meV
N=3, t=100 meV: unpaired 230.00, top 270.00 meV
N=1: top 230.00, level nearest lam 230.00 meV
N=2: top 237.70, level nearest lam 237.70 meV
N=3: top 245.15, level nearest lam 230.00 meV
N=4: top 249.65, level nearest lam 232.97 meV
N=5: top 252.39, level nearest lam 230.00 meV
N=6: top 254.14, level nearest lam 231.54 meV
N=7: top 255.33, level nearest lam 230.00 meV
bulk top: 259.42 meV
N=3: number of levels independent of t = 1
N=4: number of levels independent of t = 0
N=5: number of levels independent of t = 1
N=6: number of levels independent of t = 0
N=3 unpaired spin splitting: 460.00 meV
field scale t^2/lam: 15.65 meV
field at that scale: 0.241 MV/cm
F=0.01 MV/cm: step 0.65 meV, shift(+1) -0.027 meV
  second-order shift -0.027 meV, splitting 459.95 meV
F=0.10 MV/cm: step 6.50 meV, shift(+1) -2.338 meV
  second-order shift -2.699 meV, splitting 455.32 meV
F=1.00 MV/cm: step 65.00 meV, shift(+1) -56.684 meV
  second-order shift -269.931 meV, splitting 346.63 meV
outer-layer shift 10 meV: unpaired(+1) moves 10.00 meV
second hopping 2 meV: unpaired(+1) moves -2.00 meV
remote orbital: w 60 meV, energy 2000 meV
  unpaired(+1) moves -4.06 meV
  unpaired(-1) moves -3.22 meV
top minus unpaired, spin +1: 15.15 meV
kT at 300 K: 25.85 meV
hole Boltzmann ratio unpaired/top per state: 0.556
success
```
